# End Resistance of a Planar Contact and the Sheet Beneath It, part 2

The problem is to find the sheet resistance beneath a metal contact from electrical measurements. The metal covers a conducting sheet from the front edge $x=0$ to the far edge $x=d$, over the width $W$. The sheet resistance, in ohms per square, is $R_k$ beneath the metal and $R_s$ outside. The contact resistivity is $\rho$, and

$$L=\sqrt{\rho/R_k},\qquad u=d/L,\qquad Z=R_kL/W .$$

The model assumes steady, linear conduction, an equipotential metal, uniform $R_k$ and $\rho$, one sheet potential at each $x$, no variation across the width, and a voltmeter that draws no current.

Let $V(x)$ be the sheet potential minus that of the metal, $J=V/\rho$ the current density from sheet to metal, and $i(x)$ the sheet current towards increasing $x$. Then

$$\frac{dV}{dx}=-\frac{R_k}{W}\,i,\qquad \frac{di}{dx}=-\frac{W}{\rho}\,V .$$

For $i(0)=I$ and $i(d)=0$,

$$V(x)=IZ\,\frac{\cosh[(d-x)/L]}{\sinh u}.$$

The theorem states:

(a) The front and end resistances are

$$R_f\equiv\frac{V(0)}{I}=Z\coth u,\qquad R_e\equiv\frac{V(d)}{I}=\frac{Z}{\sinh u}.$$

(b) Any pair of values with $R_f>R_e>0$ belongs to one pair $(R_k,\rho)$, given by

$$u=\operatorname{arcosh}\frac{R_f}{R_e},\qquad R_k=\frac{W}{d}\,u\sqrt{R_f^2-R_e^2},\qquad \rho=\frac{Wd}{u}\sqrt{R_f^2-R_e^2}.$$

(c) At fixed $R_f$, $d$ and $W$, the end resistance falls strictly as $R_k$ rises. If $R_e^{0}$ is the value predicted from $R_f$ with $R_k=R_s$, then $R_e>R_e^{0}$ means $R_k<R_s$, and $R_e<R_e^{0}$ means $R_k>R_s$.

Three equal contacts, 1, 2 and 3, stand in a row on one mesa with gaps $g$. With $I$ sent into metal 1 and out of metal 2, the floating metal 3 stands above metal 2 by $IR_e$. The total resistance between contacts 1 and 2 is

$$R_{12}=2R_f+\frac{R_s}{W}\,g ,$$

so several gaps give $R_s$ from the slope and $2R_f$ from the intercept. Between contacts 1 and 3, with metal 2 floating,

$$R_{13}=2R_f+\frac{2R_sg}{W}+2(R_f-R_e).$$

The example has $R_s=400$ Ω and $R_k=150$ Ω per square, $W=20$ µm and $d=4$ µm. A resistor network of the whole three-contact structure, with cells 0.05 µm long, serves as its numerical check.

### The example worked through

The parameters are $R_s=400$ Ω per square, $R_k=150$ Ω per square, $\rho=10^{-5}$ Ω cm², $W=20$ µm and $d=4$ µm. In micrometres $\rho=1000$ Ω µm², so $L=\sqrt{1000/150}=2.582$ µm, $u=4/2.582=1.549$ and $Z=150\times2.582/20=19.36$ Ω. With $\sinh u=2.248$ and $\cosh u=2.460$,

$$R_f=\frac{19.36\times2.460}{2.248}=21.20\ \Omega,\qquad R_e=\frac{19.36}{2.248}=8.62\ \Omega .$$

Now treat the resistor network of three contacts as the measured object. The line through its totals at gaps of 5 and 10 µm gives $R_s=400.0$ Ω per square and $R_f=21.196$ Ω, and its third contact reads $R_e=8.616$ Ω. Their ratio is 2.460, so

$$u=\ln\left(2.460+\sqrt{2.460^2-1}\right)=1.549,\qquad \sqrt{21.196^2-8.616^2}=19.37\ \Omega .$$

The inversion gives

$$R_k=\frac{20}{4}\times1.549\times19.37=150\ \Omega/\mathrm{sq},\qquad \rho=\frac{20\times4\times19.37}{1.549}=1000\ \Omega\,\mu\mathrm m^2=1.00\times10^{-5}\ \Omega\,\mathrm{cm}^2 .$$

Suppose instead that the end resistance is not measured and $R_k=R_s$ is assumed. The transfer length $L'$ must then satisfy $L'\coth(d/L')=WR_f/R_s=1.060$ µm, whose solution is $L'=1.059$ µm. The apparent resistivity is $R_sL'^2=4.48\times10^{-6}$ Ω cm², too small by a factor of 2.23. The predicted end resistance is 0.969 Ω, against 8.616 Ω measured. By part (c), the sheet beneath the metal has a lower resistance than the sheet outside.

The size of the discrepancy follows from $R_e=R_f/\cosh u$. The front resistance is common to both descriptions, but the assumption changes the reduced length from 1.55 to $4/1.059=3.78$, and $\cosh u$ grows almost exponentially there.

The error in $\rho$ can also be traced. If the contact appears long under the assumption, so that $\coth(d/L')\approx1$, the apparent value is

$$\rho'\approx\frac{(WR_f)^2}{R_s}=\frac{R_k^2L^2\coth^2u}{R_s}=\rho\,\frac{R_k}{R_s}\coth^2u .$$

For a contact that is truly long as well, this is $\rho R_k/R_s$. Here $\coth^2u=1.198$, and $10^{-5}\times0.375\times1.198=4.49\times10^{-6}$ Ω cm², close to the value found.

### Sensitivity and the choice of length

**Proposition 1.** Small relative changes of $R_f$ and $R_e$, at fixed $W$ and $d$, change the results by

$$\frac{\delta R_k}{R_k}=\left(\coth^2u+\frac{\coth u}{u}\right)\frac{\delta R_f}{R_f}-\left(\frac1{\sinh^2u}+\frac{\coth u}{u}\right)\frac{\delta R_e}{R_e},$$

and $\delta\rho/\rho$ has the same form with the sign of both terms in $\coth u/u$ reversed.

*Proof.* Write $a=\delta R_f/R_f$ and $b=\delta R_e/R_e$. From $\cosh u=R_f/R_e$ follows $\sinh u\,\delta u=\cosh u\,(a-b)$, so $\delta u/u=(\coth u/u)(a-b)$. From $Z^2=R_f^2-R_e^2$ follows

$$\frac{\delta Z}{Z}=\frac{R_f^2a-R_e^2b}{Z^2}=a\coth^2u-\frac{b}{\sinh^2u}.$$

Since $R_k\propto Zu$ and $\rho\propto Z/u$, their relative changes are the sum and the difference of these two expressions. ∎

In the example the coefficients for $R_k$ are 1.904 and $-0.904$, and those for $\rho$ are 0.491 and 0.509. An independent error of 0.1 Ω in each resistance therefore gives

$$\sqrt{\left(1.904\times\frac{0.1}{21.20}\right)^2+\left(0.904\times\frac{0.1}{8.62}\right)^2}=1.4\,\%$$

in $R_k$. With $R_k$, $\rho$, $W$ and the 0.1 Ω error held fixed, the same calculation gives 3.9 % for a contact 1 µm long and 5.8 % for one 12 µm long. The smallest error, again about 1.4 %, lies near $d=4.7$ µm, or 1.8 transfer lengths.

Both limits explain why there is a minimum. Call the absolute error $\delta$. For small $u$ both coefficients have magnitude $2/u^2$ and both resistances approach $Z/u$, so the relative error is $2\sqrt2\,\delta/(Zu)$, which grows as the contact shrinks. For large $u$ the coefficient of $R_e$ tends to $-1/u$ while $R_e\to2Ze^{-u}$, so the relative error grows as $\delta e^u/(2Zu)$.

The length itself enters directly. At fixed resistances $R_k\propto1/d$ and $\rho\propto d$, so an uncertainty of 0.1 µm in 4 µm gives 2.5 % in each, more than the assumed electrical noise.

The gaps matter even more, because $R_f$ comes from an intercept. If every gap is 0.1 µm shorter than assumed, the inferred $R_f$ is too low by $R_s\times0.1\ \mu\mathrm m/(2W)=1$ Ω, or 4.7 %, and the coefficient 1.904 turns this into 9 % in $R_k$. Metal that is 0.1 µm longer than drawn, at fixed spacing of the contact centres, causes both errors at once. They partly cancel in $R_k$, which comes out about 6.5 % too low, and add in $\rho$, which comes out about 5 % too low. Lengths and gaps should therefore be measured on the finished structure.

### When the contact is not uniform

Two measured numbers fix two parameters and leave nothing over to check the model. A variation of $\rho$ along the contact is therefore absorbed into the inferred values of $R_k$ and $\rho$.

**Proposition 2.** Let $\rho(x)=\rho\,[1+t(2x/d-1)]$ with small $t$. To first order in $t$, $R_e$ is unchanged and

$$\frac{\delta R_f}{R_f}=-\frac t2\left(1-\frac{\tanh u}{u}\right).$$

*Proof.* The equation for the potential is now $V''=R_kV/\rho(x)$. To first order $1/\rho(x)=1/\rho+\eta(x)$ with $\eta=-(t/\rho)(2x/d-1)$, and the change $\delta V$ obeys

$$\delta V''=\frac{\delta V}{L^2}+R_k\eta V,\qquad \delta V'(0)=\delta V'(d)=0,$$

because the edge currents are prescribed. Let $U$ be any solution of the uniform problem, $U''=U/L^2$. Multiply the equation for $\delta V$ by $U$, subtract $\delta V\,U''$ and integrate. The left side is a total derivative, and the terms in $\delta V'$ vanish at both edges:

$$\delta V(0)\,U'(0)-\delta V(d)\,U'(d)=R_k\int_0^d\eta\,UV\,dx .$$

First choose $U=V$, for which $V'(0)=-IR_k/W$ and $V'(d)=0$. Then $\delta V(0)=-(W/I)\int_0^d\eta V^2dx$. Next choose the mirror image $U(x)=V(d-x)$, for which $U'(0)=0$ and $U'(d)=IR_k/W$. Then $\delta V(d)=-(W/I)\int_0^d\eta\,V(x)V(d-x)\,dx$. The product $V(x)V(d-x)$ is even about the centre of the contact and $\eta$ is odd, so this integral vanishes and $\delta R_e=0$.

For the front, insert $V$, set $y=(d-x)/L$, so that $2x/d-1=1-2y/u$, and use $WLZ/\rho=1$:

$$\frac{\delta R_f}{Z}=\frac{t}{\sinh^2u}\int_0^u\cosh^2y\left(1-\frac{2y}{u}\right)dy .$$

With $\cosh^2y=(1+\cosh2y)/2$, the constant term integrates to zero. For the other, $\int_0^u\cosh2y\,dy=\tfrac12\sinh2u$ and $\int_0^uy\cosh2y\,dy=\tfrac u2\sinh2u-\tfrac12\sinh^2u$. The integral is therefore

$$\frac12\left[\frac{\sinh2u}{2}-\sinh2u+\frac{\sinh^2u}{u}\right]=\frac12\left[-\sinh u\cosh u+\frac{\sinh^2u}{u}\right].$$

Dividing by $\sinh^2u$ gives $\delta R_f/Z=-(t/2)(\coth u-1/u)$, and division by $\coth u$ gives the result. ∎

For $t=0.3$ the front resistance falls by $0.15\times(1-0.914/1.549)=6.2$ %, and the coefficient 1.904 turns this into a fall of 11.7 % in the inferred $R_k$. Full numerical solutions give $-11.9$ % for $\rho$ rising towards the far edge and $+12.3$ % for $\rho$ falling. If all contacts on the mesa share the same tilt, each gap joins a right-hand edge to a left-hand edge, and the first-order shift cancels in the intercept. At $t=\pm0.3$ the second-order remainder moves $R_k$ by only about 0.1 % but lowers the inferred $\rho$ by about 3 %. A difference between the rim and the middle of each contact does not cancel in this way.

### The model beside an alloyed gallium nitride contact

The example has the scale of an alloyed metal contact to the two-dimensional electron gas of an AlGaN/GaN transistor. A few hundred ohms per square outside the metal and a few tenths of an ohm millimetre for $WR_f$, here 0.42 Ω mm, are rough typical values. The 150 Ω per square beneath the metal is illustrative: alloying can change the sheet in a way that depends on the process, which is the reason for measuring it. Among the assumptions, uniform $\rho$ is the most exposed, since alloying need not act evenly over the area. Of the departures calculated here at the temperature of measurement, the 30 % tilt moves $R_k$ most, by about 12 % when its effect on $R_f$ does not cancel in the intercept. That is far less than the step from 400 to 150 Ω per square, but stronger or differently shaped variations are not covered by this figure. If contacts of several lengths from one process yield values of $R_k$ that differ by more than the measurement errors, including those of the lengths and gaps, at least one assumption of the model fails. Agreement does not prove that the contacts are uniform. Where the effect of a tilt does not cancel in the intercept, Propositions 1 and 2 together give $\delta R_k/R_k=-(t/2)(\coth^2u-1/u^2)$, which only goes from $-t/3$ for short contacts to $-t/2$ for long ones.

The other departures are smaller for these numbers.

- *Metal resistance.* With 0.1 Ω per square and each strip fed and sensed at the same end of its width, the network lowers $R_k$ by less than 0.5 % and raises $\rho$ by a little over 1 %. This value presumes a well-conducting overlay on the alloyed metal. The shifts grow nearly in proportion to the metal resistance, and at 1 Ω per square they are about $-2$ % and $+13$ %.
- *Uncovered mesa.* If 1 µm of sheet remains bare on each side of the metal, the shifts are about $-1$ % and $+2$ % for gaps of 5 and 10 µm, with $W$ still taken as the metal width. They depend on the gaps used: 2 and 5 µm give about $-1.8$ % and $+1.5$ %.
- *Depth.* An electron gas 25 nm below the metal lies at about 1 % of $L$, which supports the use of one potential per position.
- *Rectification.* At 0.1 mA the front voltage is 2.1 mV, against a thermal voltage $k_BT/q$ of 25.9 mV at 300 K. If the interface followed the diode law $J=(k_BT/q\rho)[\exp(qV/k_BT)-1]$, and both resistances were taken from one contact at one current direction, the inferred $R_k$ would shift by $-0.5$ % for current flowing from sheet to metal and by $+0.5$ % for the reverse. These small figures rest on a partial cancellation between the errors of $R_f$ and $R_e$. An $R_f$ from the intercept lacks it, because contacts 1 and 2 carry opposite current directions and their first-order shifts cancel in the sum, while that of $R_e$ stays. To find the latter, expand the diode law to second order, which replaces $R_k\eta V$ in the proof of Proposition 2 by $qV^2/(2k_BTL^2)$. The mirror-image solution and $\int_0^u\cosh^2y\,\cosh(u-y)\,dy=\sinh u\,(1+2\cosh u)/3$ then give $\delta R_e/R_e=-(qIZ/k_BT)(1+2\cosh u)/(6\sinh u)$, or $-3.3$ % for current from sheet to metal. With the coefficient $-0.904$ this shifts $R_k$ by about $+3$ %, and by about $-3$ % for the reverse direction. The leading correction to each resistance is linear in the current and changes sign with it, so averaging both directions removes it; about $-0.01$ % remains.

Temperature is a change of the object and not an error of the method. If $R_k$ rises as the square of the absolute temperature, a rough law for a gas limited by phonon scattering, and $\rho$ stays fixed, then at 425 K $R_k$ is 301 Ω per square. $R_f$ rises from 21.2 to 28.1 Ω while $R_e$ falls from 8.6 to 6.2 Ω, because the shorter transfer length keeps more of the current near the front edge. Values extracted at room temperature therefore need a new measurement before they are used for a hot device. The numerical output below lists the main values used here.

## Numbers as computed

```
Input R_s outside metal: 400 ohm/sq
Input R_k under metal: 150 ohm/sq
Input rho: 1.00e-05 ohm cm2
Width W, length d: 20, 4 um
Gaps: 5, 10 um
Transfer length L: 2.5820 um
u = d/L: 1.5492
cosh u, sinh u: 2.4600, 2.2476
Z: 19.3649 ohm
R_f closed form, BVP: 21.1951, 21.1951 ohm
R_e closed form, BVP: 8.6157, 8.6157 ohm
R_f times W: 0.4239 ohm mm
Network R_12 at first gap: 142.3923 ohm
R_13 at first gap, network: 267.5519 ohm
R_13 at first gap, formula: 267.5488 ohm
Network R_f, R_e: 21.1961, 8.6164 ohm
Network R_f/R_e: 2.4600
Recovered R_s: 400.00 ohm/sq
Recovered R_k: 150.00 ohm/sq
Recovered rho: 1.0001e-05 ohm cm2
If R_k=R_s: L = 1.0587 um
If R_k=R_s: rho = 4.483e-06 ohm cm2
If R_k=R_s: predicted R_e = 0.9687 ohm
Measured/predicted R_e: 8.89
True/apparent rho: 2.230
Sensitivity of R_k to R_f, R_e: 1.904, -0.904
Sensitivity of rho to R_f, R_e: 0.491, 0.509
Assumed error in R_f and in R_e: 0.1 ohm
R_k error at d=1 um: 3.87 %
R_k error at d=4 um: 1.38 %
R_k error at d=12 um: 5.84 %
Best length for R_k: 4.67 um
R_k error at best length: 1.35 %
Metal sheet, side fed: 0.1 ohm/sq
  shift of R_k, rho: -0.24, 1.31 %
Uncovered mesa on each side: 1.0 um
  R_f, R_e then: 21.449, 8.912 ohm
  shift of R_k, rho: -0.89, 2.18 %
rho tilt front to far edge: -/+ 30 %
  shift of R_k, rho rising: -11.85 %
  shift of R_k, rho falling: 12.27 %
Measuring current: 0.1 mA
Front voltage, kT/q: 2.120, 25.85 mV
Diode law, R_k shift forward: -0.49 %
Diode law, R_k shift reverse: 0.49 %
Diode law, R_k shift averaged: -0.008 %
Length error 0.1 um in R_k: 2.5 %
Gas depth 25 nm over L: 0.0097
At 425 K, R_k taken as: 301 ohm/sq
  R_f, R_e then: 28.12, 6.19 ohm
```
